# What a −1/4 Conductivity Slope Says About Oxygen Vacancies: test program

```python
"""Does a -1/4 slope of n-type conductivity against oxygen pressure identify
singly ionized oxygen vacancies?  Result under test: it does not.
For any mixture at fixed temperature the electron density n obeys
  d ln n / d ln P = -(V1 + 2 V2) / (2 (n + p + V1 + 4 V2)),
which is -1/4 for V1 = n (no acceptors) and also for 2 V2 = A >> n.
n, p: electrons, holes; V1, V2: singly, doubly ionized vacancies;
A: fixed ionized acceptors (all in cm^-3); P: oxygen pressure in Torr.
Energies are in eV. The reference densities come from formation energies,
site statistics and Fermi-Dirac integrals, not from mass-action laws.
Parameters are round values in the rough regime of SrTiO3 at 1200 K.
"""
import numpy as np
from scipy.constants import k, e, h, m_e, epsilon_0, pi
from scipy.optimize import brentq

KB = k / e
T0 = 1200.0
KT = KB * T0
MASS = 4.0              # density-of-states mass, both bands, in m_e
GAP = 2.5               # gap at temperature
SITES = 5.0e22          # oxygen sites
G2 = 4.2                # V2 formation energy, Fermi level at band edge, 1 Torr
DEPTH = 0.2             # (2+/1+) level below conduction band
ACC = 1.0e19
MOB = 0.2               # electron and hole mobility, cm2/Vs
DIFF = 1.0e-5           # vacancy diffusivity, cm2/s
EPS_R = 70.0            # static permittivity at temperature
BIND = 0.3              # acceptor-vacancy binding energy
ACC_LEVEL = 1.0         # acceptor level above valence band

GRID = np.linspace(0.0, 8.0, 401)


def band_weight(T):
    return 2 * (2 * pi * MASS * m_e * k * T / h**2) ** 1.5 * 1e-6


def band_density(eta, T):
    """Fermi-Dirac integral of a parabolic band; energy = GRID**2 kT."""
    f = 2 * GRID**2 / (1 + np.exp(GRID**2 - eta))
    return band_weight(T) * 2 / np.sqrt(pi) * f.sum() * (GRID[1] - GRID[0])


def densities(P, A=ACC, g2=G2, depth=DEPTH, T=T0, h2=None,
              screen=0.0, pairing=0.0):
    """Return n, p, V1, V2, Fermi level, acceptor-vacancy pairs."""
    kt = KB * T
    g = g2 if h2 is None else h2 - (h2 - g2) * T / T0
    mu_o = 0.5 * kt * np.log(P)

    def populations(ef):
        n = band_density((ef + screen) / kt, T)
        p = band_density((-GAP - ef + screen) / kt, T)
        w2 = np.exp(-(g + 2 * ef + mu_o - 4 * screen) / kt)
        w1 = 2 * np.exp(-(g - depth + ef + mu_o - screen) / kt)
        v1, v2 = SITES * np.array([w1, w2]) / (1 + w1 + w2)
        x = pairing * v2
        return n, p, v1, v2, ef, A * x / (1 + x)

    def net_negative(ef):
        n, p, v1, v2, _, pairs = populations(ef)
        return n + A - p - v1 - 2 * v2 - 2 * pairs

    return populations(brentq(net_negative, -2.5, 0.4, xtol=1e-14))


def local_slope(P, **kw):
    step = 0.05
    up = densities(P * np.exp(step), **kw)[0]
    down = densities(P * np.exp(-step), **kw)[0]
    return np.log(up / down) / (2 * step)


def slope_formula(n, p, v1, v2):
    return -(v1 + 2 * v2) / (2 * (n + p + v1 + 4 * v2))


def conductivity(d):
    n, p, v1, v2 = d[:4]
    ionic = e * DIFF / KT * (v1 + 4 * v2)
    return e * MOB * (n + p) + ionic, ionic


def fit(P, y):
    return np.polyfit(np.log(P), np.log(y), 1)[0]


def activation(**kw):
    a, b = T0 - 5, T0 + 5
    na, nb = densities(PMID, T=a, **kw)[0], densities(PMID, T=b, **kw)[0]
    return -np.log(nb / na) / (1 / (KB * b) - 1 / (KB * a))


PMID = 1e-13
P = np.logspace(-15, -11, 17)
NC = band_weight(T0)
K2 = SITES * NC**2 * np.exp(-G2 / KT)

# Doubly ionized vacancies pinned by acceptors
pinned = [densities(x) for x in P]
mid = densities(PMID)
n_mid = mid[0]
n_pin = np.array([d[0] for d in pinned])
sig_pin = np.array([conductivity(d)[0] for d in pinned])
ion_pin = np.array([conductivity(d)[1] for d in pinned])
n_law = np.sqrt(2 * K2 / ACC) * PMID**-0.25
assert abs(mid[0]**2 * mid[3] * np.sqrt(PMID) / K2 - 1) < 0.01
assert abs(n_mid / n_law - 1) < 0.03   # law drops terms of order n/(2A)

# Rival: singly ionized, no acceptors, same electron density at mid-window
K1 = n_mid**2 * np.sqrt(PMID)
G1_RIVAL = KT * np.log(2 * SITES * NC / K1)
DEEP = 2.0
rival = dict(A=0.0, g2=G1_RIVAL + DEEP, depth=DEEP)
single = [densities(x, **rival) for x in P]
smid = densities(PMID, **rival)
n_sin = np.array([d[0] for d in single])
sig_sin = np.array([conductivity(d)[0] for d in single])
assert abs(smid[0] / n_mid - 1) < 0.01
assert smid[2] > 100 * smid[3] and mid[3] > 100 * mid[2]
s_pin, s_sin = fit(P, n_pin), fit(P, n_sin)
c_pin, c_sin = fit(P, sig_pin), fit(P, sig_sin)
assert abs(s_pin + 0.25) < 0.01 and abs(s_sin + 0.25) < 0.002
assert abs(c_pin + 0.25) < 0.02 and abs(c_sin + 0.25) < 0.002

# General slope formula; tolerance covers weak degeneracy left out of it
doped_rival = dict(rival, A=ACC)
pure = dict(A=1e16)
cases = [(PMID, {}), (PMID, pure), (PMID, rival), (PMID, doped_rival),
         (PMID, dict(depth=0.8)), (1e2, {}), (1e-18, dict(depth=0.4))]
worst = 0.0
for pressure, kw in cases:
    d = densities(pressure, **kw)
    n, p, v1, v2 = d[:4]
    numeric = local_slope(pressure, **kw)
    worst = max(worst, abs(numeric - slope_formula(n, p, v1, v2)))
    excess = (n + p - v1) / (4 * (n + p + v1 + 4 * v2))
    assert abs(numeric + 0.25 - excess) < 2e-3
assert worst < 2e-3

# Mixture whose slope stays -1/4 while the majority vacancy changes
d_mix = KT * np.log(NC / ACC)
P_mix = [1e-11, 1e-15, 1e-19]
mix_slope = [local_slope(x, depth=d_mix) for x in P_mix]
mix = [densities(x, depth=d_mix) for x in P_mix]
mix_ratio = [d[2] / d[3] for d in mix]
assert max(abs(s + 0.25) for s in mix_slope) < 3e-3
assert mix_ratio[0] < 0.1 and mix_ratio[-1] > 2

# Responses that separate the two readings
double_ratio = densities(PMID, A=2 * ACC)[0] / n_mid
assert abs(double_ratio - 2**-0.5) < 0.02
rival_doped = densities(PMID, **doped_rival)
rival_slope = local_slope(PMID, **doped_rival)
assert abs(rival_slope + 0.5) < 0.01
assert abs(rival_doped[0] * ACC * np.sqrt(PMID) / K1 - 1) < 0.02
n_pure = np.array([densities(x, **pure)[0] for x in P])
s_pure = fit(P, n_pure)
pure_mid = densities(PMID, **pure)[0]
assert abs(s_pure + 1 / 6) < 0.005
assert abs(pure_mid / ((2 * K2)**(1/3) * PMID**(-1/6)) - 1) < 0.02
P_cross = (K2 / ACC**3) ** 2
assert abs(densities(P_cross, depth=-2.0)[0] / ACC - 1) < 0.01
v_pin, v_sin = mid[2] + mid[3], smid[2] + smid[3]
change_pin = sum(pinned[0][2:4]) - sum(pinned[-1][2:4])
change_sin = sum(single[0][2:4]) - sum(single[-1][2:4])
r_pin = change_pin / (n_pin[0] - n_pin[-1])
r_sin = change_sin / (n_sin[0] - n_sin[-1])
assert abs(r_pin - 0.5) < 0.05 and abs(r_sin - 1) < 0.01
need_depth = KT * np.log(NC / (2 * n_mid))
trial = densities(PMID, depth=0.8)
trial_need = KT * np.log(NC / (2 * trial[0]))
assert abs(trial[2] / trial[3] / np.exp((0.8 - trial_need) / KT) - 1) < 0.01

# Apparent activation energies at constant pressure and mobility
H = 6.0
ea_pin = activation(h2=H)
ea_sin = activation(**rival, h2=H + DEEP)
ea_pure = activation(**pure, h2=H)
assert abs(ea_pin - H / 2 - 1.5 * KT) < 0.1    # finite n/A lowers it
assert abs(ea_sin - H / 2 - 0.75 * KT) < 0.02
assert abs(ea_pure - H / 3 - KT) < 0.03


# Sizes of neglected effects; screening counts acceptors as mobile charge
def screened(pressure):
    w = 0.0
    for _ in range(12):
        d = densities(pressure, screen=w)
        strength = (d[0] + d[1] + ACC + d[2] + 4 * d[3]) * 1e6
        length = np.sqrt(EPS_R * epsilon_0 * k * T0 / (e**2 * strength))
        new = e / (8 * pi * EPS_R * epsilon_0 * length)
        change, w = abs(new - w), new
    assert change < 1e-10
    return d[0], length * 1e9


n_scr = np.array([screened(x)[0] for x in P])
n_scr_mid, debye = screened(PMID)
s_scr = fit(P, n_scr)
pair_const = 6 / SITES * np.exp(BIND / KT)
paired = [densities(x, pairing=pair_const) for x in P]
s_pair = fit(P, [d[0] for d in paired])
pair_frac = paired[8][5] / ACC
ef_high = pinned[-1][4]
ratio_neutral = 4 * np.exp((ACC_LEVEL - GAP - ef_high) / KT)
neutral = ratio_neutral / (1 + ratio_neutral)
assert abs(s_scr - s_pin) < 0.01 and abs(s_pair - s_pin) < 0.01
assert neutral < 0.1

print(f"Temperature {T0:.0f} K, kT {KT:.4f} eV, gap {GAP} eV")
print(f"Band mass {MASS} m_e, band weight Nc {NC:.3e} cm^-3")
print(f"Oxygen sites {SITES:.1e}, acceptors A {ACC:.1e} cm^-3")
print(f"V2 formation energy {G2} eV, second level depth {DEPTH} eV")
print(f"K2 {K2:.3e} cm^-9 Torr^1/2")
print(f"Pressure window {P[0]:.0e} to {P[-1]:.0e}, middle {PMID:.0e} Torr")
print(f"Mobility {MOB} cm2/Vs, vacancy diffusivity {DIFF:.0e} cm2/s")
print("-- pinned V2 sample and singly ionized rival --")
print(f"Pinned: n at window ends {n_pin[0]:.3e}, {n_pin[-1]:.3e} cm^-3")
print(f"Pinned: n at middle {n_mid:.3e}, limiting law {n_law:.3e} cm^-3")
print(f"Pinned: V1 {mid[2]:.3e}, V2 {mid[3]:.3e} cm^-3 at middle")
print(f"Rival: K1 {K1:.3e} cm^-6 Torr^1/2, G1 {G1_RIVAL:.3f} eV")
print(f"Rival: second level depth {DEEP} eV, no acceptors")
print(f"Rival: n {smid[0]:.3e}, V1 {smid[2]:.3e} cm^-3 at middle")
print(f"Slope of n: pinned {s_pin:.4f}, rival {s_sin:.4f}")
print(f"Slope of conductivity: pinned {c_pin:.4f}, rival {c_sin:.4f}")
print(f"Pinned conductivity ends {sig_pin[0]:.3e}, {sig_pin[-1]:.3e} S/cm")
print(f"Rival conductivity ends {sig_sin[0]:.3e}, {sig_sin[-1]:.3e} S/cm")
gap_sig = np.max(np.abs(sig_pin / sig_sin - 1))
print(f"Largest conductivity difference {100 * gap_sig:.1f} %")
print(f"Slope formula, largest error in {len(cases)} cases {worst:.1e}")
print("-- mixture with constant slope --")
print(f"Second level depth {d_mix:.4f} eV")
for x, s, r in zip(P_mix, mix_slope, mix_ratio):
    print(f"P {x:.0e} Torr: slope {s:.4f}, V1/V2 {r:.3f}")
print("-- tests that separate the readings --")
print(f"Pinned, acceptors doubled: n ratio {double_ratio:.4f}")
print(f"Rival plus {ACC:.0e} cm^-3 acceptors: n {rival_doped[0]:.3e} cm^-3")
print(f"  n falls by factor {smid[0] / rival_doped[0]:.1f}")
print(f"  local slope of n {rival_slope:.4f}")
print(f"V2 sample purified to A {pure['A']:.0e} cm^-3: slope {s_pure:.4f}")
print(f"  n at middle {pure_mid:.3e} cm^-3")
print(f"Crossover n = A for V2 alone at {P_cross:.2e} Torr")
print(f"Vacancies at middle: pinned {v_pin:.3e}, rival {v_sin:.3e} cm^-3")
print(f"Vacancy change: pinned {change_pin:.3e}, rival {change_sin:.3e} cm^-3")
print(f"Vacancy change / n change: pinned {r_pin:.3f}, rival {r_sin:.3f}")
print(f"Depth needed for V1 > V2 at middle n: {need_depth:.3f} eV")
print(f"Reduction enthalpy {H} eV for each reaction, in different materials")
print(f"Activation energy: pinned {ea_pin:.3f}, rival {ea_sin:.3f} eV")
print(f"Activation energy: purified V2 {ea_pure:.3f} eV")
print("-- neglected effects, pinned sample --")
share = 100 * ion_pin / sig_pin
print(f"Ionic share of conductivity {share[0]:.2f} to {share[-1]:.2f} %")
print(f"V1/V2 at lowest pressure {pinned[0][2] / pinned[0][3]:.4f}")
print(f"Degeneracy n/Nc at lowest pressure {n_pin[0] / NC:.2e}")
print(f"Permittivity {EPS_R:.0f}, mobile acceptors: Debye length {debye:.2f} nm")
print(f"Screening: n up {100 * (n_scr_mid / n_mid - 1):.1f} %,"
      f" slope {s_scr:.4f}")
print(f"Binding {BIND} eV: paired acceptors {100 * pair_frac:.2f} %,"
      f" slope {s_pair:.4f}")
print(f"Acceptor level {ACC_LEVEL} eV: neutral share at most"
      f" {100 * neutral:.2f} %")
print("success")
```

Running it gives:

```
Temperature 1200 K, kT 0.1034 eV, gap 2.5 eV
Band mass 4.0 m_e, band weight Nc 1.606e+21 cm^-3
Oxygen sites 5.0e+22, acceptors A 1.0e+19 cm^-3
V2 formation energy 4.2 eV, second level depth 0.2 eV
K2 2.960e+47 cm^-9 Torr^1/2
Pressure window 1e-15 to 1e-11, middle 1e-13 Torr
Mobility 0.2 cm2/Vs, vacancy diffusivity 1e-05 cm2/s
-- pinned V2 sample and singly ionized rival --
Pinned: n at window ends 1.291e+18, 1.359e+17 cm^-3
Pinned: n at middle 4.241e+17, limiting law 4.327e+17 cm^-3
Pinned: V1 1.901e+16, V2 5.202e+18 cm^-3 at middle
Rival: K1 5.687e+28 cm^-6 Torr^1/2, G1 3.679 eV
Rival: second level depth 2.0 eV, no acceptors
Rival: n 4.242e+17, V1 4.240e+17 cm^-3 at middle
Slope of n: pinned -0.2447, rival -0.2498
Slope of conductivity: pinned -0.2380, rival -0.2494
Pinned conductivity ends 4.171e-02, 4.689e-03 S/cm
Rival conductivity ends 4.299e-02, 4.329e-03 S/cm
Largest conductivity difference 8.3 %
Slope formula, largest error in 7 cases 2.7e-04
-- mixture with constant slope --
Second level depth 0.5252 eV
P 1e-11 Torr: slope -0.2500, V1/V2 0.027
P 1e-15 Torr: slope -0.2499, V1/V2 0.274
P 1e-19 Torr: slope -0.2495, V1/V2 2.738
-- tests that separate the readings --
Pinned, acceptors doubled: n ratio 0.7163
Rival plus 1e+19 cm^-3 acceptors: n 1.796e+16 cm^-3
  n falls by factor 23.6
  local slope of n -0.4987
V2 sample purified to A 1e+16 cm^-3: slope -0.1674
  n at middle 1.231e+18 cm^-3
Crossover n = A for V2 alone at 8.76e-20 Torr
Vacancies at middle: pinned 5.221e+18, rival 4.240e+17 cm^-3
Vacancy change: pinned 6.059e+17, rival 1.207e+18 cm^-3
Vacancy change / n change: pinned 0.525, rival 1.000
Depth needed for V1 > V2 at middle n: 0.780 eV
Reduction enthalpy 6.0 eV for each reaction, in different materials
Activation energy: pinned 3.094, rival 3.077 eV
Activation energy: purified V2 2.112 eV
-- neglected effects, pinned sample --
Ionic share of conductivity 0.84 to 6.70 %
V1/V2 at lowest pressure 0.0111
Degeneracy n/Nc at lowest pressure 8.04e-04
Permittivity 70, mobile acceptors: Debye length 3.57 nm
Screening: n up 8.5 %, slope -0.2447
Binding 0.3 eV: paired acceptors 1.10 %, slope -0.2446
Acceptor level 1.0 eV: neutral share at most 2.32 %
success
```
